G0W0 on the spin-broken Hartree-Fock state of the Hubbard dimer

**Problem**

Two electrons occupy two sites with the Hamiltonian

H = −t Σ_σ (c†₁σ c₂σ + c†₂σ c₁σ) + U Σ_i n_i↑ n_i↓,  t > 0, U > 2t.

(a) Find the Hartree-Fock solution with n₁↑ ≠ n₁↓, its levels, its energy and ⟨S²⟩.
(b) Screen the interaction in the random-phase approximation (RPA) and construct the G0W0 self-energy.
(c) Find the G0W0 poles and their weights. What does the gap approach at large U?
(d) Compare with the exact gap and the exact removal spectrum, and explain the difference.
(e) Find the local moment contained in the G0W0 Green's function.
(f) Evaluate the results for U = 8t.

**Conventions.** Since n_iσ² = n_iσ, the interaction equals (U/2) Σ_i n_i(n_i − 1), with n_i = n_i↑ + n_i↓. It can thus be written as a spin-independent interaction Uδ_ij, and this is the form used in W. The choice matters for GW, though not for the exact solution. If U acts only between opposite spins in W, the large-U gap is U − 2t²/U instead of the U − 4t²/U found below, and the gap at U = 8t is 7.78t instead of 7.61t. Poles ω are electron removal or addition energies, and the chemical potential is U/2. Numerical energies are in units of t.

**Solution**

**(a) The mean field**

Same-spin Hartree and exchange terms cancel, so an electron of spin σ feels U n_i,−σ. Let n₁↑ = n₂↓ = (1+m)/2 and n₂↑ = n₁↓ = (1−m)/2, with m > 0. For spin up, measured from U/2, the mean-field matrix is

k = −tσx − (Um/2)σz,  k² = R²,  R = √(t² + U²m²/4).

Its lower orbital is φ_o = (cos θ, sin θ) and its upper one is φ_u = (−sin θ, cos θ), where cos 2θ = Um/(2R) and sin 2θ = t/R. Self-consistency requires

m = cos²θ − sin²θ = Um/(2R).

For m ≠ 0 this gives R = U/2, hence

m = √(1 − 4t²/U²),  sin 2θ = 2t/U,  ε_o = 0,  ε_u = U.

The solution exists for U > 2t, and its gap is U. The spin-down orbitals follow by exchanging the sites.

The hopping energy is −2t sin 2θ = −4t²/U for the two electrons together. The repulsion is 2U(1+m)(1−m)/4 = 2t²/U. The total, −2t²/U, lies below the restricted energy −2t + U/2 by (U−2t)²/(2U).

The occupied up and down orbitals overlap by 2 sin θ cos θ = 2t/U. Exchanging the two spatial orbitals therefore has expectation value 4t²/U², so the triplet weight is (1 − 4t²/U²)/2. A triplet has S² = 2, so ⟨S²⟩ = m². At large U the determinant is half singlet and half triplet.

**(b) Screening and self-energy**

The product φ_o,i φ_u,i is (t/U)s_i with s = (−1, 1), for both spins. Each spin has one excitation, of energy U, so the independent-particle response is X₀ s_i s_j with

X₀ = 2 · (t²/U²) · 2U/(ω² − U²) = 4t²/[U(ω² − U²)].

Because s·s = 2, the RPA equation χ = χ₀ + χ₀Uχ becomes X = X₀/(1 − 2UX₀), or

X = 4t²/[U(ω² − Ω²)],  Ω = √(U² + 8t²).

The screening part of W is U²χ:

W_c,ij = s_i s_j 4Ut²/(ω² − Ω²) = g² s_i s_j [1/(ω−Ω) − 1/(ω+Ω)],  g² = 2Ut²/Ω.

The self-energy is the convolution of G0 with W_c. For z = U/2 + ix on the imaginary axis,

Σ_ij(z) = −∫ dx′/(2π) G0,ij(z + ix′) W_c,ij(ix′),  W_c,ij(ix′) = −2Ωg² s_i s_j/(x′² + Ω²).

For the empty orbital, Re(z − ε_u) < 0, and the pole of G0 lies in the lower half of the x′ plane. Closing the contour above leaves the pole x′ = iΩ and gives 1/(z − ε_u − Ω). For the occupied orbital the contour is closed below and gives 1/(z − ε_o + Ω). Continued to all frequencies,

Σ_ij(ω) = g² s_i s_j [φ_o,i φ_o,j/(ω+Ω) + φ_u,i φ_u,j/(ω−U−Ω)].

This matrix couples φ_o to φ_u, because the broken solution has no parity symmetry.

**(c) Poles, weights and gap**

Let x = ω − U/2 and κ = 1 + 2Ω/U. The self-energy poles lie at x = ∓(U/2 + Ω), which is κ times the mean-field levels ∓U/2. With S = diag(−1, 1) = −σz,

Σ = g² S(x − κk)⁻¹S = g²(x − κq)⁻¹,  q = SkS = tσx − (Um/2)σz.

Eliminating the lower block of a 4×4 matrix produces the same self-energy. Hence G = (x − k − Σ)⁻¹ is the upper-left block of (x − M)⁻¹, where

M = [[k, g], [g, κq]],  M² = [[A, gQ], [gQ, C]],

A = U²/4 + g²,  C = (U/2 + Ω)² + g²,  Q = k + κq.

The diagonal blocks are numbers because k² = q² = U²/4. Also

kq + qk = 2(U²m²/4 − t²) = U²/2 − 4t²,

Q² = (1+κ²)U²/4 + κ(U²/2 − 4t²) = (U+Ω)² − 4κt²,

where (1+κ)U/2 = U + Ω was used. With D² = g²Q², the eigenvalues y of M² obey (y−A)(y−C) = D²:

y± = (A+C)/2 ± √{[(C−A)/2]² + D²}.

Each occurs twice. The matrix diag(σy, −σy) reverses the sign of M, since σy anticommutes with k and q. The eigenvalues of M therefore come in pairs ±√y, and the poles are

ω = U/2 ± √y₋ (main peaks),  ω = U/2 ± √y₊ (satellites),  gap = 2√y₋.

For the weights, (y₊ − M²)/(y₊ − y₋) projects onto the two main states. Its upper-left block has trace 2(y₊−A)/(y₊−y₋), shared equally by the pair because the sign-reversing matrix preserves the weight in that block. Summed over both sites, for one spin,

Z_main = (y₊−A)/(y₊−y₋),  Z_sat = (A−y₋)/(y₊−y₋).

At large U, g² → 2t², D² → 8t²U² and C − A = UΩ + Ω² → 2U². Expanding the square root gives

y₋ ≈ A − D²/(C−A) ≈ U²/4 + 2t² − 4t² = U²/4 − 2t²,

gap ≈ U√(1 − 8t²/U²) ≈ U − 4t²/U,  Z_sat ≈ 4t²/(2U²) = 2t²/U².

The gap approaches U. The removal satellite approaches −U, because √y₊ → 3U/2.

The diagonal element of Σ shows where the shift comes from. Since ⟨φ_o|S|φ_o⟩ = −m and ⟨φ_o|S|φ_u⟩ = sin 2θ,

Σ_oo(ω) = g²[m²/(ω+Ω) + (4t²/U²)/(ω−U−Ω)].

Near ω = 0 its leading value at large U is +2t²/U. In this limit the occupied level rises by 2t²/U and the empty one falls by the same amount.

The approach to U is not from below throughout U > 2t. Solving 2√y₋ = U numerically gives U = 2.63t; just below this value the G0W0 gap exceeds U.

**(d) The exact spectrum**

Let b and a be the bonding and antibonding orbitals, with energies −t and +t. The even two-electron singlets are b² and a². Each has repulsion U/2, and they are coupled by U/2:

[[−2t + U/2, U/2], [U/2, 2t + U/2]].

With c = √(U² + 16t²), the ground energy is E₀ = (U−c)/2, and the weight of b² is (1 + 4t/c)/2. One electron has lowest energy −t. Three electrons are a hole hopping on a doubly occupied background, with lowest energy U − t. Thus

exact gap = (−t) + (U−t) − 2E₀ = c − 2t ≈ U − 2t + 8t²/U.

The ratio of the G0W0 gap to the exact gap tends to 1, but their difference behaves as 2t − 12t²/U and tends to 2t.

Removing an up electron from b² leaves energy −t; removing it from a² leaves +t. The exact removal poles are therefore

E₀ + t with weight (1 + 4t/c)/2,  E₀ − t with weight (1 − 4t/c)/2.

Their distance is 2t, and the weights become equal at large U. The G0W0 spectrum has instead one strong removal peak and a weak satellite near −U, where the exact spectrum has no pole. The centroid of the exact doublet is E₀ + 4t²/c. Using c ≈ U + 8t²/U − 32t⁴/U³, this is

(−4t²/U + 16t⁴/U³) + (4t²/U − 32t⁴/U³) = −16t⁴/U³.

The mean-field level at 0 thus marks the centre of the doublet at large U, while the exact gap is measured from its upper edge, higher by about t. The same happens on the addition side, which accounts for the 2t.

To see why the splitting is lost, remove the up electron from the Hartree-Fock determinant. The down electron can remain in its occupied orbital (sin θ, cos θ) or be promoted to (−cos θ, sin θ). With no up electron left, its Hamiltonian is −tσx alone. The two energies are ∓t sin 2θ = ∓2t²/U, and the coupling is t(cos²θ − sin²θ) = tm. The eigenvalues are

±√(4t⁴/U² + t²m²) = ±t.

The doublet comes from strong mixing of two configurations only 4t²/U apart. In G0W0 the promoted configuration lies Ω ≈ U away from the hole. W was computed with the up electron present, so the promoted down electron pays for meeting it, although that electron has just been removed. What is mainly missing is the attraction between the hole and the promoted electron, U(cos⁴θ + sin⁴θ) = U − 2t²/U. Together with the small repulsion between the two holes, 2U sin²θ cos²θ = 2t²/U, it turns the mean-field cost U into U − (U − 2t²/U) + 2t²/U = 4t²/U.

There is a second fault. At large U the squared coupling g²m² → 2t²m² contains t²m² from each spin in χ₀. The up-spin share describes promotion of an electron that is no longer there. This doubling belongs to the spin-independent form of W. With U acting only between opposite spins, the squared coupling tends to t²m² at large U.

**(e) The local moment**

The occupied part of G gives the density matrix ρ, the upper-left block of (1 − sgn M)/2. Write a± = √y±. On both eigenspaces of M², |M| = (M² + a₊a₋)/(a₊ + a₋), so

sgn M = M⁻¹|M| = (M + a₊a₋M⁻¹)/(a₊ + a₋).

Since q⁻¹ = 4q/U², the upper-left block of M⁻¹ is (k − αq)⁻¹, with α = 4g²/(κU²). Here

k − αq = −t(1+α)σx − (Um/2)(1−α)σz,

whose square is N² = t²(1+α)² + (Um/2)²(1−α)². Its inverse is therefore (k − αq)/N². The determinant of M is y₊y₋, and by blocks it is (−κ²U²/4)(−N²), so a₊a₋ = κUN/2. Taking Tr(σzρ),

m_GW = (Um/2)[1 + κU(1−α)/(2N)]/(√y₊ + √y₋).

At large U, κ → 3, α → 0 and N → U/2, so m_GW → (U/2)·4/(2U) = 1. The exact ground state is a singlet, for which n₁↑ − n₁↓ = 0. One-shot GW does not repair the broken symmetry. Averaging G over the two mirror-image solutions would cancel the moment, but both have the same poles, so the doublet would still be absent.

**(f) Numbers for U = 8t**

The mean field has m = √(1 − 4/64) = 0.968 and ⟨S²⟩ = 0.9375. Its energy is −0.250, against 2.000 for the restricted solution and −0.472 exactly. Screening gives

Ω = √(64 + 8) = 8.485,  g² = 16/8.485 = 1.886.

The formulas of part (c) place the poles at −8.696, 0.196, 7.804 and 16.696. The G0W0 gap is

7.804 − 0.196 = 7.61,

compared with U − 4t²/U = 7.50 at leading order. Keeping only the diagonal element and solving ω = Σ_oo(ω) also gives 7.61, so the off-diagonal elements matter little here. The exact gap is √80 − 2 = 6.94.

The satellite weight follows from A = 16 + 1.886 = 17.886, y₋ = 3.804² = 14.47 and y₊ = 12.696² = 161.2:

Z_sat = (17.886 − 14.47)/(161.2 − 14.47) = 0.023.

The removal spectra, summed over sites for one spin, are:

G0W0: 0.196 (weight 0.977) and −8.696 (weight 0.023)
Exact: 0.528 (weight 0.724) and −1.472 (weight 0.276)

On site 1 the main G0W0 removal peak has weight 0.959 for spin up and 0.018 for spin down. The upper exact peak has 0.362 for either spin. The G0W0 moment is 0.964, hardly below the mean-field value.

The two limits of the gap appear as U grows (all energies in units of t):

U = 4: exact 3.657, G0W0 3.637, difference −0.020
U = 8: exact 6.944, G0W0 7.609, difference 0.665
U = 16: exact 14.492, G0W0 15.765, difference 1.273
U = 64: exact 62.125, G0W0 63.938, difference 1.813

The close agreement at U = 4t comes from a nearby sign change of the error, at U = 4.11t. It does not show that the spectrum is right there, since the G0W0 solution still has a moment and lacks the doublet split by 2t. At U = 64t the gap is only 2.9% above the exact one, yet the absolute error is already close to its limit 2t.
